# Water Runaway in a Well-Mixed HF-Vapour Oxide Etch: verification in Python

```python
"""Water runaway in a well-mixed HF-vapour etch of silicon dioxide.

Result under test: if the etch speed is k*a, with a = p_water/p_sat, then
    da/dt = (g - l)*a + l*a_in,
    g = 2*n_ox*A*k*R*T/(V*p_sat),   l = S/V,
so water grows exponentially for g > l while HF and oxide last.
A: oxide area, V: gas volume, S: pumping speed, n_ox: molar oxide density,
a_in: water activity of the inlet gas. With HF depletion the growth is logistic.
Working units: cm, minute, mole, Torr, kelvin.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import jn_zeros

# Round model parameters
T = 318.0                 # K
p_sat = 70.0              # Torr, water
p_total = 125.0           # Torr
p_hf_in = 30.0            # Torr
k = 1000e-7               # cm/min per unit water activity
wafer_radius = 10.0       # cm
V = 1000.0                # cm^3
S = 400.0                 # cm^3/min at chamber conditions
a0 = 0.001
film = 1000e-7            # cm
oxide_density = 2.2       # g/cm^3
oxide_molar_mass = 60.08  # g/mol
D = 1.5 * 60              # cm^2/min, rough diffusivity of water in the gas

gas_R = const.R * 1e6 / const.torr     # Torr cm^3/(mol K)
RT = gas_R * T
n_ox = oxide_density / oxide_molar_mass
A = np.pi * wafer_radius**2

# Stoichiometry from conservation of Si, O, H and F
atoms = sp.Matrix([[1, 0, 1, 0], [2, 0, 0, 1], [0, 1, 0, 2], [0, 1, 4, 0]])
null_vectors = atoms.nullspace()       # order: SiO2, HF, SiF4, H2O
assert len(null_vectors) == 1
reaction = null_vectors[0] / (-null_vectors[0][0])
nu_hf, nu_sif4, nu_water = [float(x) for x in reaction[1:]]
assert (nu_hf, nu_sif4, nu_water) == (-4.0, 1.0, 2.0)


def simulate(times, area=A, speed=S, volume=V, a_start=a0, a_in=0.0,
             depletion=False, constant_pressure=False, full_hf_start=False):
    """Integrate moles of HF, SiF4, H2O, carrier, and the etched depth."""
    nu = np.array([nu_hf, nu_sif4, nu_water, 0.0])
    inlet = np.array([p_hf_in, 0.0, a_in * p_sat,
                      p_total - p_hf_in - a_in * p_sat]) / RT
    water = a_start * p_sat
    hf = p_hf_in if full_hf_start else p_hf_in - 2 * water
    sif4 = water / 2
    start_p = np.array([hf, sif4, water, p_total - hf - sif4 - water])

    def balance(t, state):
        moles = state[:4]
        activity = moles[2] * RT / (volume * p_sat)
        hf_factor = moles[0] * RT / (volume * p_hf_in) if depletion else 1.0
        etch_speed = k * activity * hf_factor
        reacted = n_ox * area * etch_speed
        out_speed = speed
        if constant_pressure:
            out_speed += nu.sum() * reacted * RT / p_total
        change = speed * inlet - out_speed * moles / volume + nu * reacted
        return np.append(change, etch_speed)

    sol = solve_ivp(balance, (0, times[-1]),
                    np.append(start_p * volume / RT, 0.0), t_eval=times,
                    method="LSODA", rtol=1e-10, atol=1e-15)
    assert sol.success
    pressures = sol.y[:4] * RT / volume
    return pressures[2] / p_sat, sol.y[4], pressures


# Derived coefficients
v = 2 * n_ox * k * RT / p_sat          # cm/min
g = v * A / V
l = S / V
sigma = g - l
S_crit = v * A
A_crit = S / v
assert sigma > 0

# Exponential growth, film budget, and wet-inlet solution
times = np.linspace(0, 12, 25)
activity, depth, _ = simulate(times)
assert np.allclose(activity, a0 * np.exp(sigma * times), rtol=1e-6)
assert np.allclose(depth[1:], k * (activity[1:] - a0) / sigma, rtol=1e-6)
a_in = 0.001
activity, _, _ = simulate(times, a_in=a_in)
shift = l * a_in / sigma
assert np.allclose(activity, (a0 + shift) * np.exp(sigma * times) - shift,
                   rtol=1e-6)
activity, _, _ = simulate(times, area=A_crit, a_in=a_in)
assert np.allclose(activity, a0 + l * a_in * times, rtol=1e-6)
activity, _, _ = simulate(times, a_start=0.0)
assert np.max(np.abs(activity)) < 1e-12

# The threshold does not depend on chamber volume
for volume in (V, 3 * V):
    above = simulate(times, area=1.01 * A_crit, volume=volume)[0]
    below = simulate(times, area=0.99 * A_crit, volume=volume)[0]
    assert above[-1] > a0 * 1.001 and below[-1] < a0 * 0.999

# Usual large flow: stable amplification of inlet humidity
sccm_per_speed = p_total / (const.atm / const.torr) * 273.15 / T
S_usual = 1000 / sccm_per_speed
gain_usual = 1 / (1 - S_crit / S_usual)
activity, _, _ = simulate(np.array([0.0, 10.0]), speed=S_usual, a_in=a_in)
assert np.isclose(activity[-1], a_in * gain_usual, rtol=1e-6)

# HF depletion: logistic growth, etched depth, and clearing time
h0 = p_hf_in / p_sat
a_star = h0 / 2 * (1 - l / g)


def logistic(t):
    return a_star / (1 + (a_star / a0 - 1) * np.exp(-sigma * t))


def etched_depth(t):
    integral = h0 / (2 * g) * np.log1p(a0 / a_star * np.expm1(sigma * t))
    return k / g * (logistic(t) - a0 + l * integral)


times = np.linspace(0, 60, 61)
activity, depth, pressures = simulate(times, depletion=True)
assert np.allclose(activity, logistic(times), rtol=1e-5)
assert np.allclose(depth[1:], etched_depth(times[1:]), rtol=1e-5)
t_clear = brentq(lambda t: etched_depth(t) - film, 0, 500)
depth_at_clear = simulate(np.array([0, t_clear]), depletion=True)[1][-1]
assert np.isclose(depth_at_clear, film, rtol=1e-5)
t_ten = np.log1p(0.1 * a_star / a0) / sigma
a_ten = simulate(np.array([0, t_ten]), depletion=True)[0][-1]
assert np.isclose(a0 * np.exp(sigma * t_ten) / a_ten, 1.1, rtol=1e-5)

# A start off the line h + 2a = h0 relaxes to it at rate l
activity, _, pressures = simulate(times, depletion=True, full_hf_start=True)
excess = pressures[0] / p_sat + 2 * activity - h0
assert np.allclose(excess, 2 * a0 * np.exp(-l * times), atol=1e-7)
late = np.array([0.0, 200.0])
a_late, _, p_late = simulate(late, depletion=True, full_hf_start=True)
assert np.isclose(a_late[-1], a_star, rtol=1e-5)
assert np.isclose(p_late[0, -1] / p_hf_in, l / g, rtol=1e-5)
a_const_p = simulate(late, depletion=True, constant_pressure=True)[0][-1]


# Reversible wall adsorption
def wall_rate(net, capacity, exchange):
    matrix = np.array([[net - exchange * capacity, exchange],
                       [exchange * capacity, -exchange]])
    return np.max(np.linalg.eigvals(matrix).real)


for capacity in (0.2, 1.0, 10.0):
    for exchange in (0.01, 1.0, 100.0):
        assert wall_rate(sigma, capacity, exchange) > 0
        assert wall_rate(-sigma, capacity, exchange) < 0
        assert wall_rate(sigma, capacity, exchange) < sigma
assert np.isclose(wall_rate(sigma, 1.0, 1e4), sigma / 2, rtol=1e-3)
sigma_wall = wall_rate(sigma, 1.0, 10.0)

# Vertical diffusion, with the etched wafer at the bottom
H = V / A
damkohler = v * H / D


def slab_rate(top_speed, cells=400):
    dz = H / cells
    diagonal = np.full(cells, -2 * D / dz**2)
    diagonal[[0, -1]] += D / dz**2
    diagonal[0] += v / (1 - v * dz / (2 * D)) / dz
    diagonal[-1] -= top_speed / (1 + top_speed * dz / (2 * D)) / dz
    return eigh_tridiagonal(diagonal, np.full(cells - 1, D / dz**2),
                            eigvals_only=True, select="i",
                            select_range=(cells - 1, cells - 1))[0]


q = brentq(lambda x: D * x * np.tanh(x * H) - v, 1e-8, 10 / H)
g_diffusion = D * q**2
assert np.isclose(slab_rate(0.0), g_diffusion, rtol=1e-4)
assert np.isclose(g_diffusion / g, 1 + damkohler / 3, atol=damkohler**2)
top_critical = v / (1 - damkohler)
assert abs(slab_rate(top_critical)) < 1e-5 * g
assert slab_rate(0.99 * top_critical) > 0 > slab_rate(1.01 * top_critical)
lateral_rate = D * (jn_zeros(1, 1)[0] / wafer_radius)**2

# Reaction heating, using rough values for heats and thermal contact
reaction_heat = 1.0e5      # J/mol SiO2
silicon_heat = 1.65        # J/(cm^3 K)
wafer_thickness = 0.0725   # cm
contact = 0.01             # W/(cm^2 K)
latent_heat = 4.3e4        # J/mol water
steady_speed = k * a_star * l / g
heat_flux = n_ox * steady_speed / 60 * reaction_heat
dT_contact = heat_flux / contact
dT_adiabatic = n_ox * film * reaction_heat / (silicon_heat * wafer_thickness)


def saturation_shift(dT):
    return 100 * np.expm1(latent_heat / const.R * (1 / T - 1 / (T + dT)))


print(f"Temperature: {T:.0f} K; total pressure: {p_total:.0f} Torr")
print(f"Water saturation pressure: {p_sat:.0f} Torr")
print(f"Inlet HF pressure: {p_hf_in:.0f} Torr")
print(f"Etch coefficient k: {k*1e7:.0f} nm/min per unit activity")
print(f"Oxide density: {oxide_density:.1f} g/cm3")
print(f"Oxide molar mass: {oxide_molar_mass:.2f} g/mol")
print(f"Oxide molar density: {n_ox:.5f} mol/cm3")
print(f"RT: {RT:.4e} Torr cm3/mol")
print(f"Wafer radius: {wafer_radius:.0f} cm; area: {A:.1f} cm2")
print(f"Gas volume: {V:.0f} cm3; layer height: {H:.3f} cm")
print(f"Pumping speed: {S:.0f} cm3/min = {S*sccm_per_speed:.1f} sccm")
print(f"Production velocity v: {v:.4f} cm/min")
print(f"Production coefficient g: {g:.4f} 1/min")
print(f"Removal coefficient l: {l:.4f} 1/min")
print(f"Net growth rate sigma: {sigma:.4f} 1/min")
print(f"e-fold time: {1/sigma:.2f} min")
print(f"Doubling time: {np.log(2)/sigma:.2f} min")
print(f"Critical speed: {S_crit:.1f} cm3/min")
print(f"Critical flow: {S_crit*sccm_per_speed:.1f} sccm")
print(f"Critical area at chosen flow: {A_crit:.1f} cm2")
print(f"Speed at 1000 sccm: {S_usual:.0f} cm3/min")
print(f"g/l at 1000 sccm: {S_crit/S_usual:.4f}")
print(f"Humidity gain at 1000 sccm: {gain_usual:.3f}")
print(f"Initial activity: {a0:.4f}; water: {a0*p_sat:.3f} Torr")
print(f"Initial etch speed (fixed HF): {k*a0*1e7:.2f} nm/min")
print(f"Inlet HF ratio h0: {h0:.4f}")
print(f"Depletion-limited activity: {a_star:.4f}")
print(f"Depletion-limited water: {a_star*p_sat:.2f} Torr")
print(f"Remaining HF fraction: {l/g:.4f}")
print(f"Steady etch speed: {steady_speed*1e7:.1f} nm/min")
print(f"Exponential 10% too high at: {t_ten:.2f} min")
print(f"Logistic activity at that time: {logistic(t_ten):.5f}")
print(f"Film thickness: {film*1e7:.0f} nm")
print(f"Film clearing time: {t_clear:.2f} min")
print(f"Activity at clearing: {logistic(t_clear):.4f}")
print(f"Constant-pressure steady activity: {a_const_p:.4f}")
print(f"Its shift: {100*(a_const_p/a_star-1):.2f} %")
print(f"Growth with K=1, kappa=10/min: {sigma_wall:.4f} 1/min")
print(f"Diffusivity: {D/60:.2f} cm2/s")
print(f"Mixing number vH/D: {damkohler:.4f}")
print(f"Production shift by diffusion: {100*(g_diffusion/g-1):.2f} %")
print(f"Growth shift by diffusion: {100*(g_diffusion-g)/sigma:.2f} %")
print(f"Critical-speed shift, top removal: {100*(top_critical/v-1):.2f} %")
print(f"Lateral relaxation rate: {lateral_rate:.2f} 1/min")
print(f"Reaction heat used: {reaction_heat/1000:.0f} kJ/mol")
print(f"Thermal contact used: {contact:.3f} W/(cm2 K)")
print(f"Steady heat flux: {heat_flux*1000:.3f} mW/cm2")
print(f"Heating with contact: {dT_contact:.3f} K")
print(f"p_sat shift with contact: {saturation_shift(dT_contact):.2f} %")
print(f"Heating without heat loss: {dT_adiabatic:.2f} K")
print(f"p_sat shift without loss: {saturation_shift(dT_adiabatic):.1f} %")
print("OK")
```

Output:

```
Temperature: 318 K; total pressure: 125 Torr
Water saturation pressure: 70 Torr
Inlet HF pressure: 30 Torr
Etch coefficient k: 1000 nm/min per unit activity
Oxide density: 2.2 g/cm3
Oxide molar mass: 60.08 g/mol
Oxide molar density: 0.03662 mol/cm3
RT: 1.9832e+07 Torr cm3/mol
Wafer radius: 10 cm; area: 314.2 cm2
Gas volume: 1000 cm3; layer height: 3.183 cm
Pumping speed: 400 cm3/min = 56.5 sccm
Production velocity v: 2.0748 cm/min
Production coefficient g: 0.6518 1/min
Removal coefficient l: 0.4000 1/min
Net growth rate sigma: 0.2518 1/min
e-fold time: 3.97 min
Doubling time: 2.75 min
Critical speed: 651.8 cm3/min
Critical flow: 92.1 sccm
Critical area at chosen flow: 192.8 cm2
Speed at 1000 sccm: 7078 cm3/min
g/l at 1000 sccm: 0.0921
Humidity gain at 1000 sccm: 1.101
Initial activity: 0.0010; water: 0.070 Torr
Initial etch speed (fixed HF): 1.00 nm/min
Inlet HF ratio h0: 0.4286
Depletion-limited activity: 0.0828
Depletion-limited water: 5.80 Torr
Remaining HF fraction: 0.6137
Steady etch speed: 50.8 nm/min
Exponential 10% too high at: 8.85 min
Logistic activity at that time: 0.00844
Film thickness: 1000 nm
Film clearing time: 34.73 min
Activity at clearing: 0.0817
Constant-pressure steady activity: 0.0916
Its shift: 10.61 %
Growth with K=1, kappa=10/min: 0.1267 1/min
Diffusivity: 1.50 cm2/s
Mixing number vH/D: 0.0734
Production shift by diffusion: 2.49 %
Growth shift by diffusion: 6.46 %
Critical-speed shift, top removal: 7.92 %
Lateral relaxation rate: 13.21 1/min
Reaction heat used: 100 kJ/mol
Thermal contact used: 0.010 W/(cm2 K)
Steady heat flux: 0.310 mW/cm2
Heating with contact: 0.031 K
p_sat shift with contact: 0.16 %
Heating without heat loss: 3.06 K
p_sat shift without loss: 16.8 %
OK
```
